# Delocalization Index and Transferred Charge in a Two-Centre Bond: verification in Python

```python
"""
Result under test: a doubly occupied orbital a*chi_A + b*chi_B with orthonormal
atomic functions has delocalization index  delta = 1 - Q**2.
  delta = 2*(<N_A><N_B> - <N_A N_B>), N_A and N_B = electron numbers on the centres
  Q     = <N_B> - 1, charge moved to B, counted from one electron per centre
  D     = level of A minus level of B (eV);  t = hopping (eV)
  r     = neutral B brings 1+r electrons to the bond, neutral A brings 1-r
Site 0 is A (Ge), site 1 is B (Te).  Material parameters are rough round values.
"""
import numpy as np
from scipy.linalg import eigh, sqrtm
from scipy.constants import k as k_B, e as e_charge


def dimer(D, t):
    return np.array([[D / 2, -t], [-np.conj(t), -D / 2]])


def many_body(h, U=0.0):
    """Ground state in occupation-number space, one electron per site on average.
    Returns probabilities of basis states and the site occupations in each."""
    sites = len(h)
    modes = 2 * sites
    lower, Z, I2 = np.array([[0, 1], [0, 0]]), np.diag([1, -1]), np.eye(2)
    ann = []
    for m in range(modes):
        op = np.eye(1)
        for j in range(modes):
            op = np.kron(op, Z if j < m else lower if j == m else I2)
        ann.append(op)
    num = [c.T @ c for c in ann]
    H = np.zeros((2**modes, 2**modes), dtype=complex)
    for i in range(sites):
        H += U * num[2 * i] @ num[2 * i + 1]
        for j in range(sites):
            for s in (0, 1):
                H += h[i, j] * ann[2 * i + s].T @ ann[2 * j + s]
    excess = sum(num) - sites * np.eye(2**modes)
    H += 100.0 * excess @ excess          # selects the wanted electron number
    vec = np.linalg.eigh(H)[1][:, 0]
    occ = np.array([np.diag(num[2 * i] + num[2 * i + 1]) for i in range(sites)])
    return abs(vec)**2, occ


def index_from_counts(prob, occ, i, j):
    return 2 * ((occ[i] @ prob) * (occ[j] @ prob) - (occ[i] * occ[j]) @ prob)


def density_matrix(h):
    C = np.linalg.eigh(h)[1][:, :len(h) // 2]
    return 2 * C @ C.conj().T


def chain(sites, D, t_short, t_long, ring=True):
    h = np.diag([D / 2 if i % 2 == 0 else -D / 2 for i in range(sites)])
    for i in range(sites if ring else sites - 1):
        j = (i + 1) % sites
        h[i, j] = h[j, i] = -(t_short if i % 2 == 0 else t_long)
    return h


# ---- the law, the fluctuation relation and the level formulas ----
rng = np.random.default_rng(4)
worst = 0.0
for _ in range(20):
    D_try = rng.uniform(-6, 6)
    t_try = rng.uniform(0.3, 3) * np.exp(1j * rng.uniform(0, 6))
    prob, occ = many_body(dimer(D_try, t_try))
    delta_try = index_from_counts(prob, occ, 0, 1)
    Q_try = occ[1] @ prob - 1
    variance = occ[1]**2 @ prob - (occ[1] @ prob)**2
    root2 = D_try**2 + 4 * abs(t_try)**2
    worst = max(worst, abs(delta_try - (1 - Q_try**2)))
    assert abs(delta_try - 2 * variance) < 1e-10
    assert abs(Q_try - D_try / np.sqrt(root2)) < 1e-10
    assert abs(delta_try - 4 * abs(t_try)**2 / root2) < 1e-10
assert worst < 1e-10

# ---- worked bond ----
D, t, length = 2.0, 2.0, 0.28             # eV, eV, nm
levels, orbitals = np.linalg.eigh(dimer(D, t))
weight_A, weight_B = orbitals[:, 0]**2
prob, occ = many_body(dimer(D, t))
N_A, N_B = occ @ prob
Q = N_B - 1
delta = index_from_counts(prob, occ, 0, 1)
p_AA = prob[occ[0] * (occ[1] == 0) == 2].sum()
p_BB = prob[occ[1] * (occ[0] == 0) == 2].sum()
p_AB = prob[(occ[0] == 1) & (occ[1] == 1)].sum()
assert np.allclose([p_AA, p_BB, p_AB],
                   [weight_A**2, weight_B**2, 2 * weight_A * weight_B])
# neutral atoms: Ge has 2 and Te has 4 p electrons for three short bonds
r = 4 / 3 - 1
q_net = N_B - 4 / 3
assert abs(delta - (1 - (q_net + r)**2)) < 1e-10
assert abs(delta - (1 - q_net**2)) > 0.1  # plain law fails with this reference

# ---- correlation ----
U = 2.0                                   # eV, effective repulsion
prob_U, occ_U = many_body(dimer(D, t), U)
Q_U = occ_U[1] @ prob_U - 1
delta_U = index_from_counts(prob_U, occ_U, 0, 1)
p11_U = prob_U[(occ_U[0] == 1) & (occ_U[1] == 1)].sum()
assert abs(delta_U - 2 * (1 - p11_U - Q_U**2)) < 1e-10
assert abs(delta_U - (1 - Q_U**2)) > 1e-3

# ---- more than two centres ----
t_long = 1.5                              # eV
h4 = chain(4, D, t, t_long, ring=False)
prob4, occ4 = many_body(h4)
P4 = density_matrix(h4)
for i in range(4):
    for j in range(i):
        assert abs(index_from_counts(prob4, occ4, i, j) - P4[i, j]**2) < 1e-9
sites = 402
h_ring = chain(sites, D, t, t_long)
P = density_matrix(h_ring)
Q_chain = P[1, 1] - 1
short, long_ = P[1, 0]**2, P[1, 2]**2
total = (P[1]**2).sum() - P[1, 1]**2
assert abs(total - (1 - Q_chain**2)) < 1e-9
P_even = density_matrix(chain(sites, D, t, t))
even_bond, Q_even = P_even[1, 0]**2, P_even[1, 1] - 1
P_plain = density_matrix(chain(sites, 0.0, t, t))
assert abs(P_plain[1, 0]**2 - 4 / np.pi**2) < 1e-4   # finite-ring error
ring_levels = np.linalg.eigvalsh(h_ring)
gap_chain = ring_levels[sites // 2] - ring_levels[sites // 2 - 1]

# ---- overlapping atomic functions ----
overlap = 0.2
S = np.array([[1, overlap], [overlap, 1]])
c = eigh(dimer(D, t), S)[1][:, 0]
P_S = 2 * np.outer(c, c)
PS = P_S @ S
R = np.real(sqrtm(S))
L = R @ P_S @ R
Q_mull, mayer = PS[1, 1] - 1, PS[0, 1] * PS[1, 0]
Q_low, index_low = L[1, 1] - 1, L[0, 1]**2
assert abs(mayer - (1 - Q_mull**2)) < 1e-10
assert abs(index_low - (1 - Q_low**2)) < 1e-10
assert abs(Q_mull - Q_low) > 1e-3

# ---- spin-orbit coupling on Te with three perpendicular bonds ----
splitting = 0.9                           # eV, p3/2 to p1/2
lam = splitting / 1.5
eps = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    eps[i, j, k], eps[i, k, j] = 1, -1
pauli = [np.array([[0, 1], [1, 0]]), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1])]
H_so = np.kron(np.kron(dimer(D, t), np.eye(3)), np.eye(2)).astype(complex)
H_so[6:, 6:] += lam / 2 * sum(np.kron(-1j * eps[k], pauli[k]) for k in range(3))
C_so = np.linalg.eigh(H_so)[1][:, :6]
D_so = C_so @ C_so.conj().T
Q_so = (np.trace(D_so[6:, 6:]).real - 3) / 3
delta_so = 2 * (abs(D_so[6:, :6])**2).sum() / 3
D_j = np.array([D - lam / 2, D + lam])    # level differences for j=3/2, j=1/2
assert abs(delta_so - np.array([2, 1]) / 3 @ (4*t**2 / (D_j**2 + 4*t**2))) < 1e-10

# ---- stretching, field, thermal excitation ----
stretch, field, T = 0.02, 0.5, 900.0      # nm, MV/cm, K
t_str = t * (length / (length + stretch))**2
delta_str = density_matrix(dimer(D, t_str))[0, 1]**2
drop = field * 1e8 * length * 1e-9        # volts across bond = eV per electron
delta_field = density_matrix(dimer(D + drop, t))[0, 1]**2
kT = k_B * T / e_charge
gap = levels[1] - levels[0]
f_bond = 1 / (np.exp(gap / 2 / kT) + 1)
f_chain = 1 / (np.exp(gap_chain / 2 / kT) + 1)

print(f"largest |delta-(1-Q^2)| in 20 random bonds: {worst:.1e}")
print("WORKED BOND (rough GeTe regime)")
print(f"level difference D = {D:.1f} eV, hopping t = {t:.1f} eV")
print(f"bond length = {length:.2f} nm")
print(f"bonding level = {levels[0]:.4f} eV, gap = {gap:.4f} eV")
print(f"orbital weight on Ge = {weight_A:.4f}, on Te = {weight_B:.4f}")
print(f"population Ge = {N_A:.4f}, Te = {N_B:.4f} electrons")
print(f"probability both on Ge = {p_AA:.4f}, both on Te = {p_BB:.4f}")
print(f"probability one on each = {p_AB:.4f}")
print(f"transferred charge Q = {Q:.4f} electrons, Q^2 = {Q**2:.4f}")
print(f"delocalization index delta = {delta:.4f}")
print(f"shared electrons 2*delta = {2*delta:.4f}")
print(f"variance of Te population = {occ[1]**2 @ prob - N_B**2:.4f}")
print("NEUTRAL-ATOM REFERENCE")
print(f"reference offset r = {r:.4f} electrons")
print(f"net transfer per bond q = {q_net:.4f} electrons")
print(f"net charge of Ge, three bonds = {3*q_net:+.4f} e")
print(f"wrong index 1-q^2 = {1-q_net**2:.4f}")
print("LONG BONDS (alternating chain)")
print(f"long-bond hopping = {t_long:.1f} eV, ring sites = {sites}")
print(f"Q = {Q_chain:.4f} electrons, 1-Q^2 = {1-Q_chain**2:.4f}")
print(f"index short bond = {short:.4f}, long bond = {long_:.4f}")
print(f"index to all other sites = {total:.4f}")
print(f"index to sites beyond neighbours = {total-short-long_:.4f}")
print(f"equal bonds: Q = {Q_even:.4f} electrons, index each = {even_bond:.4f}")
print(f"equal bonds: 1-Q^2 = {1-Q_even**2:.4f}")
print(f"equal bonds and D=0: index each = {P_plain[1,0]**2:.4f}")
print("CORRELATION")
print(f"effective repulsion U = {U:.1f} eV, Q = {Q_U:.4f} electrons")
print(f"probability one on each = {p11_U:.4f}")
print(f"index = {delta_U:.4f}, 1-Q^2 = {1-Q_U**2:.4f}")
print("OVERLAP")
print(f"overlap = {overlap:.1f}")
print(f"Mulliken Q = {Q_mull:.4f} electrons, Mayer index = {mayer:.4f}")
print(f"Lowdin Q = {Q_low:.4f} electrons, Lowdin index = {index_low:.4f}")
print("SPIN-ORBIT COUPLING")
print(f"Te p splitting = {splitting:.1f} eV, Q per bond = {Q_so:.4f} electrons")
print(f"index per bond = {delta_so:.4f}, 1-Q^2 = {1-Q_so**2:.4f}")
print("STRETCH, FIELD, HEAT")
print(f"stretch = {stretch:.2f} nm: t = {t_str:.4f} eV, index = {delta_str:.4f}")
print(f"field = {field:.1f} MV/cm: drop over bond = {drop:.4f} eV")
print(f"index change by field = {delta_field-delta:.5f}")
print(f"T = {T:.0f} K: kT = {kT:.4f} eV")
print(f"antibonding occupation, bond with midgap reservoir = {f_bond:.1e}")
print(f"chain gap = {gap_chain:.3f} eV, band-edge occupation = {f_chain:.1e}")
print("done: every assertion held")
```

Output:

```
largest |delta-(1-Q^2)| in 20 random bonds: 1.4e-14
WORKED BOND (rough GeTe regime)
level difference D = 2.0 eV, hopping t = 2.0 eV
bond length = 0.28 nm
bonding level = -2.2361 eV, gap = 4.4721 eV
orbital weight on Ge = 0.2764, on Te = 0.7236
population Ge = 0.5528, Te = 1.4472 electrons
probability both on Ge = 0.0764, both on Te = 0.5236
probability one on each = 0.4000
transferred charge Q = 0.4472 electrons, Q^2 = 0.2000
delocalization index delta = 0.8000
shared electrons 2*delta = 1.6000
variance of Te population = 0.4000
NEUTRAL-ATOM REFERENCE
reference offset r = 0.3333 electrons
net transfer per bond q = 0.1139 electrons
net charge of Ge, three bonds = +0.3416 e
wrong index 1-q^2 = 0.9870
LONG BONDS (alternating chain)
long-bond hopping = 1.5 eV, ring sites = 402
Q = 0.4557 electrons, 1-Q^2 = 0.7923
index short bond = 0.5224, long bond = 0.1867
index to all other sites = 0.7923
index to sites beyond neighbours = 0.0833
equal bonds: Q = 0.4370 electrons, index each = 0.3507
equal bonds: 1-Q^2 = 0.8090
equal bonds and D=0: index each = 0.4053
CORRELATION
effective repulsion U = 2.0 eV, Q = 0.2947 electrons
probability one on each = 0.5465
index = 0.7334, 1-Q^2 = 0.9132
OVERLAP
overlap = 0.2
Mulliken Q = 0.4490 electrons, Mayer index = 0.7984
Lowdin Q = 0.4399 electrons, Lowdin index = 0.8065
SPIN-ORBIT COUPLING
Te p splitting = 0.9 eV, Q per bond = 0.4424 electrons
index per bond = 0.7990, 1-Q^2 = 0.8043
STRETCH, FIELD, HEAT
stretch = 0.02 nm: t = 1.7422 eV, index = 0.7522
field = 0.5 MV/cm: drop over bond = 0.0140 eV
index change by field = -0.00224
T = 900 K: kT = 0.0776 eV
antibonding occupation, bond with midgap reservoir = 3.0e-13
chain gap = 2.237 eV, band-edge occupation = 5.5e-07
done: every assertion held
```
